# Front curvature and the slow lateral oxidation of thin AlAs layers, part 2

A thin AlAs layer of thickness \(t\), buried between two walls that do not react, is oxidized sideways by steam from its exposed edge. The question is how the speed of the curved reaction front depends on \(t\). The coordinate \(x\) runs along the layer from the edge into the AlAs, and \(y\) runs across it from \(-t/2\) to \(t/2\). At time \(\tau\) the front is \(x=h(y,\tau)\). Its tilt \(\phi\) is zero at mid-layer, and \(\theta\), between \(0\) and \(90^\circ\), is the angle between front and wall, measured through the AlAs. The curvature \(\kappa\) is positive where oxide bulges into AlAs. Lengths are in nm or µm and speeds in µm/min.

The interface between oxide and AlAs has energy \(\gamma\) per area, the same for every orientation. The model assumes that the activated state has already swept a volume \(\omega\) and paid for the added interface, at a cost \(\gamma\omega\kappa\). For a steep bump of fixed height profile, a test gave 1.12 times this cost. At temperature \(T\), with \(k\) the speed of a flat front, the normal speed is

\[
v_n=k\,e^{-a\kappa},\qquad a=\frac{\gamma\omega}{k_BT}.
\]

The average curvature over the thickness is \(2\cos\theta/t\), whatever the shape of the front. A front moving steadily along \(x\) at speed \(V\), with \(u=\ln(k/V)\), obeys

\[
a\kappa=u-\ln\cos\phi .
\]

It is therefore most curved at the walls. Its speed lies within the bounds

\[
k\,e^{-t_0/t}\;\le\;V\;\le\;C\,k\,e^{-t_0/t},\qquad t_0=\frac{2\gamma\omega\cos\theta}{k_BT},\qquad 1<C<\frac e2 .
\]

The lower bound is called the simple exponential below. The number \(C\) depends only on \(s=\cos\theta\):

\[
\ln C=-\frac{(1+s)\ln(1+s)-(1-s)\ln(1-s)-2s}{2s}.
\]

With \(g=-\ln\cos\phi\) and angle brackets for the average over the thickness, the exact relation within the model is

\[
\frac{t_0}{t}=u+\langle g\rangle,\qquad V=k\,e^{-t_0/t}\,e^{\langle g\rangle}.
\]

## Limits, oxidant supply and a worked example

The quantities carried over are these. A front tilted by \(\phi\), which reaches \(\phi_m=90^\circ-\theta\) at the wall, moves along its normal at \(ke^{-a\kappa}\), with \(a=\gamma\omega/k_BT\) and \(t_0=2a\cos\theta\). Its steady speed is \(V=ke^{-u}\), and with \(g=-\ln\cos\phi\),

\[
\frac{t}{2a}=\int_0^{\phi_m}\frac{\cos\phi\,d\phi}{u+g},\qquad
u=\frac{t_0}{t}-\langle g\rangle,\qquad 0\le\langle g\rangle\le\ln C .
\]

The brackets denote an average over the thickness.

In a very thin layer \(u\) is large. Once it greatly exceeds the largest value of \(g\), which is \(-\ln\sin\theta\) at the wall, the denominator \(u+g\) is nearly constant along the front. The front is then nearly a circular arc, \(\langle g\rangle\) tends to \(\ln C\), and

\[
V\to C\,k\,e^{-t_0/t}\qquad(t\ll t_0).
\]

In this limit the law is a pure exponential, but its prefactor is not the speed of a flat front.

In a very thick layer \(u\) is small, and the integral is dominated by small tilts, where \(g\approx\phi^2/2\). The leading part is

\[
\int_0^{\phi_m}\frac{d\phi}{u+\phi^2/2}
=\sqrt{\frac2u}\,\arctan\frac{\phi_m}{\sqrt{2u}}
\;\to\;\frac{\pi}{\sqrt{2u}} .
\]

What has been dropped stays finite as \(u\to0\). To see this, write the difference between the full and the approximate integrand as

\[
\frac{\cos\phi-1}{u+g}-\frac{g-\phi^2/2}{(u+g)(u+\phi^2/2)} .
\]

Because \(g\ge\phi^2/2\) and \(1-\cos\phi\le\phi^2/2\), the first term is at most 1 in size. In the second term the numerator starts as \(\phi^4/12\), while the denominator is at least \(\phi^4/4\), so this term is bounded as well. Setting \(t/(2a)=\pi/\sqrt{2u}\) and squaring gives

\[
u\to\frac{2\pi^2a^2}{t^2}\qquad(t\gg 2\pi a/\phi_m).
\]

The condition, with \(\phi_m\) in radians, ensures that the arctangent is close to \(\pi/2\). When the wall angle is near \(90^\circ\), \(\phi_m\) is small and the limit is reached only in much thicker layers. The approach is slow, because the finite part that was dropped leaves a relative error of order \(a/t\). At \(t/a=4000\) and \(\theta=30^\circ\) the computed \(u\) was 0.997 times this value.

The relative loss of speed, \(1-V/k\approx u\), thus falls as \(1/t^2\), whereas the simple exponential would give \(t_0/t\). The average curvature does fall as \(1/t\), but in a thick layer most of it is gathered near the walls. The middle is almost flat and moves at nearly the full speed, and it draws the edges along. The wall angle has dropped out of the leading term, because the speed is set by the gently curved middle. There is no contradiction with the bounds: when \(t\) is large, the lower one lies below \(k\) by the fraction \(t_0/t\), which exceeds \(u\), and the upper one lies above \(k\).

The factor \(e^{\langle g\rangle}\) grows steadily as the layer thins. If \(u\) is raised from \(u_1\) to \(u_2\), the weight of each part of the front changes in proportion to \((u_1+g)/(u_2+g)\). This ratio increases with \(g\), so more weight goes to the steep parts and \(\langle g\rangle\) rises. One consequence concerns the reading of data. The slope of \(\ln V\) against \(1/t\) between two thicknesses \(t_1<t_2\) gives

\[
t_{0,\text{read}}=\frac{u(t_1)-u(t_2)}{1/t_1-1/t_2}
=t_0-\frac{\langle g\rangle_{t_1}-\langle g\rangle_{t_2}}{1/t_1-1/t_2}\;<\;t_0 .
\]

Within the model, a straight-line fit therefore underestimates \(t_0\).

Temperature acts in two ways. Let \(k\) vary as \(e^{-E_0/k_BT}\), and hold \(\gamma\), \(\omega\) and \(\theta\) fixed. With \(\beta=1/k_BT\), the apparent activation energy is

\[
E_{\text{app}}=-\frac{d\ln V}{d\beta}=E_0+\frac{du}{d\beta}
=E_0+k_BT\,a\frac{\partial u}{\partial a},
\]

where the last form uses \(a=\gamma\omega\beta\), so that \(da/d\beta=a\,k_BT\). Replacing \(u\) by \(t_0/t\) would make the added term \(k_BT\,t_0/t=2\gamma\omega\cos\theta/t\). The true term is smaller, because \(u=t_0/t-\langle g\rangle\) and \(\langle g\rangle\) grows with \(a/t\).

So far the oxidant has been supplied to the front at a fixed concentration. In a real structure it diffuses through the oxide already formed. Let \(c_0\) be its concentration at the exposed edge, \(c\) that at the front, \(D\) its diffusivity in the oxide, and \(N\) the number of oxidant molecules consumed per volume of layer. If the oxidant is dilute, \(c_0\ll N\), the concentration profile adjusts quickly compared with the motion of the front, and the flux through an oxide of length \(x\) is \(D(c_0-c)/x\). If the reaction is of first order, the front moves at \(Vc/c_0\), where \(V\) now denotes the steady speed at the edge concentration. The shape of the front is unaffected, because a common factor multiplies \(k\) and \(V\) and leaves \(u\) as it was. The balance of supply and consumption is

\[
\frac{D(c_0-c)}{x}=N\,V\,\frac{c}{c_0}.
\]

With \(P=Dc_0/N\), division by \(N\) gives \((P/x)(1-c/c_0)=Vc/c_0\), and so

\[
\frac{c}{c_0}=\frac1{1+Vx/P},\qquad \frac{dx}{d\tau}=\frac{V}{1+Vx/P}.
\]

Multiplying by the denominator and integrating from \(x=0\) at \(\tau=0\), one finds

\[
x+\frac{Vx^2}{2P}=V\tau,\qquad
x=\frac PV\left(\sqrt{1+\frac{2V^2\tau}{P}}-1\right).
\]

The second form is the positive root of \(x^2+2(P/V)x-2P\tau=0\).

The depth \(P/V\) separates the two regimes. Well below it the depth is \(V\tau\), and the thickness acts with full force. Well above it \(x\to\sqrt{2P\tau}\), which does not contain \(V\), so the ratio of the depths in layers of different thickness tends to 1 if \(P\) is the same in all of them. The difference in depth does not vanish: the next term in \(x\) is \(-P/V\), so for two layers with speeds \(V_1<V_2\) the difference tends to \(P(1/V_1-1/V_2)\). Since \(P/V\) grows as the layer thins, thin layers stay reaction-limited to greater depth.

This was tested against the full diffusion equation with a moving front, for \(V=0.6\) µm/min, \(P=100\) µm²/min, \(c_0/N=0.005\) and a starting depth of 0.5 µm. After 400 min the diffusion equation gave 161.87 µm, and the formula, begun at the same depth, gave 161.88 µm.

For a worked example take \(T=700\) K, \(\gamma=1.5\) J/m² and \(\theta=30^\circ\). Let \(\omega\) be the volume of one AlAs formula unit, a quarter of the cubic cell of edge 0.566 nm:

\[
\omega=\frac{(0.566\ \text{nm})^3}{4}=0.0453\ \text{nm}^3 .
\]

With \(k_BT=0.0603\) eV \(=9.66\times10^{-21}\) J,

\[
a=\frac{1.5\times0.0453\times10^{-27}}{9.66\times10^{-21}}\ \text{m}\approx7.0\ \text{nm},
\qquad t_0=2a\cos30^\circ\approx12.2\ \text{nm}.
\]

The upper prefactor is \(C=1.19\). The flat-front speed is set to \(k=1\) µm/min and the transport constant to \(P=100\) µm²/min.

At \(t=10\) nm the exponent is \(t_0/t=1.22\), and the simple exponential gives 0.296 µm/min. The integral condition gives 0.343 µm/min, larger by a factor of 1.16, which lies between 1 and \(C\). After 60 min, with \(P/V=291\) µm,

\[
x=291\left(\sqrt{1+\frac{2\times0.343^2\times60}{100}}-1\right)\text{µm}\approx20\ \text{µm}.
\]

The other thicknesses follow in the same way, with all other settings held fixed:

| \(t\) (nm) | \(ke^{-t_0/t}\) (µm/min) | \(V\) (µm/min) | Depth at 60 min (µm) |
|---|---|---|---|
| 10 | 0.30 | 0.34 | 20 |
| 15 | 0.44 | 0.51 | 29 |
| 20 | 0.54 | 0.62 | 34 |
| 40 | 0.74 | 0.82 | 42 |
| 80 | 0.86 | 0.93 | 46 |

Between 10 and 80 nm the speed rises by a factor of 2.7, but the depth reached in 60 min rises by only 2.3, because transport holds back the faster layers more. At 80 nm the loss of speed is 7%, half of the 14% that the simple exponential gives. The thick-layer formula would give 15%, so at \(t/a\approx11\) its limit has not been reached.

The speeds at 10 and 20 nm, read as a straight line in \(1/t\), give \(t_0=11.8\) nm, which is 3% below the true value. The same line extrapolated to \(1/t=0\) gives a flat-front speed of 1.12 µm/min, 12% too high. At 10 nm the mean curvature energy is 0.074 eV per event, and the added apparent activation energy is 0.072 eV.

The steady state is also reached in time. A front that started almost flat in the middle was evolved with \(\partial h/\partial\tau=v_n/\cos\phi\), which converts normal speed into speed along \(x\). In layers of 10 and 40 nm it settled to 0.343 and 0.821 times \(k\), in agreement with the integral condition. The speeds along the front agreed to 1% after advances of 3 and 24 nm respectively. For this starting shape the transient is thus negligible beside depths of micrometres.

Some neglected effects are small for these numbers. Across the front of a 20 nm layer the oxidant concentration varies by a fraction of at most about \(Vt/P\approx10^{-4}\). For a reaction that releases 2 eV per formula unit, a rough figure, the reverse rate at 10 nm is of order \(10^{-14}\) of the forward rate. The curvature energy would cancel those 2 eV at a thickness of 0.37 nm, which is less than one lattice constant and outside the reach of a continuum model. In this model thin layers are therefore slowed by the barrier, and they do not stop for lack of driving energy.

Other effects matter more. A layer one monolayer thinner than 10 nm, by 0.28 nm, oxidizes 3.4% more slowly. A wall angle of 45° instead of 30° raises the speed at 10 nm from 0.34 to 0.41 µm/min. The event size, \(\omega^{1/3}=0.36\) nm, is 6% of the radius 5.8 nm of an arc that fits a 10 nm layer. The steady front is most curved at the walls, where its radius is \(a/(u-\ln\sin\theta)\approx4.0\) nm and the ratio is 9%, so a smooth curvature is still a fair description. A steep activated bump of fixed height profile, with the 12% larger curvature cost found above, would lower the speed at 10 nm by about 13%; at fixed swept volume the cost is smaller than \(\gamma\omega\kappa\) and the speed would rise instead.

Elastic energy is a more serious omission. The oxide takes up less room than the AlAs it replaces. Suppose that this leaves an unrelaxed linear misfit \(\varepsilon=4\%\) in the two directions of the layer plane, with a biaxial modulus \(M=100\) GPa, both rough. The stress is \(M\varepsilon\) in each direction, and the energy density is \(2\times\tfrac12M\varepsilon^2=M\varepsilon^2\). Per event this amounts to

\[
\frac{M\varepsilon^2\omega}{k_BT}
=\frac{10^{11}\times0.04^2\times0.0453\times10^{-27}}{9.66\times10^{-21}}\approx0.75 .
\]

If the strain energy is the same at every thickness, it is absorbed in \(k\) and the law is unchanged. If it relaxes to a degree that depends on thickness, and if the activated state pays for it, it can alter the speed by up to a factor \(e^{0.75}\approx2.1\) for these numbers. That exceeds the curvature effect at 20 nm, where \(k/V\approx1.6\). A measured dependence on thickness therefore does not by itself establish that curvature is the cause.

As to the real case, wet oxidation of AlAs between GaAs layers near 700 K proceeds at speeds of the order of 1 µm/min in thick layers. Thin layers are known to oxidize more slowly, and around 10 nm the process becomes very slow. The example gives a third of the flat-front speed there, a weaker slowing than that. A speed of 5% of \(k\) at 10 nm would require, from the two bounds at \(\theta=30^\circ\),

\[
\ln20\;\le\;\frac{t_0}{10\ \text{nm}}\;\le\;\ln20+\ln C,
\]

which places \(t_0\) between 30 and 32 nm. The product \(\gamma\omega\) would then be 2.5 to 2.6 times the value assumed here. Neither factor is known independently to that accuracy: \(\gamma\) was chosen as a plausible interfacial energy, and an activated event may well involve more than one formula unit. Whether a larger \(\gamma\omega\), strain, or a wall that is not inert accounts for the difference is left open by this model.

Real structures also depart from the assumption of sharp, inert walls. Aluminium and gallium mix over a short distance at the interfaces, and material with more gallium oxidizes more slowly. If mixing removed one monolayer from the effective thickness, the change would be the 3.4% found above; deeper mixing would do more. For thickness control the useful quantity is the relative sensitivity

\[
\frac{d\ln V}{d\ln t}=a\frac{\partial u}{\partial a}\approx\frac{0.072}{0.060}=1.2
\]

at 10 nm. It holds because \(u\) depends on \(a/t\) alone. A 1% error in thickness there changes the reaction-limited speed by about 1.2%, at fixed temperature and wall angle and for the parameters chosen here. With the larger \(t_0\) that a speed of 5% of \(k\) would require, the sensitivity would be larger. The full set of computed values is given in the numerical output.

## Values computed for the example and the checks

```
temperature 700 K, kT 0.0603 eV
front energy 1.50 J/m^2, wall angle 30 deg
AlAs lattice constant 0.566 nm, event volume 0.0453 nm^3
flat-front speed 1.00 um/min, permeation P 100 um^2/min
capillary length a 7.04 nm, characteristic thickness t0 12.19 nm
thin-layer prefactor C 1.1882, ceiling e/2 1.3591
t 10 nm: t0/t 1.219, V 0.3433 um/min, k exp(-t0/t) 0.2956 um/min, ratio 1.1610
   depth after 60 min 19.91 um, without transport limit 20.60 um, P/V 291 um
t 15 nm: t0/t 0.812, V 0.5105 um/min, k exp(-t0/t) 0.4438 um/min, ratio 1.1503
   depth after 60 min 28.55 um, without transport limit 30.63 um, P/V 196 um
t 20 nm: t0/t 0.609, V 0.6204 um/min, k exp(-t0/t) 0.5437 um/min, ratio 1.1410
   depth after 60 min 33.70 um, without transport limit 37.22 um, P/V 161 um
t 40 nm: t0/t 0.305, V 0.8209 um/min, k exp(-t0/t) 0.7374 um/min, ratio 1.1132
   depth after 60 min 42.01 um, without transport limit 49.25 um, P/V 122 um
t 80 nm: t0/t 0.152, V 0.9289 um/min, k exp(-t0/t) 0.8587 um/min, ratio 1.0817
   depth after 60 min 45.93 um, without transport limit 55.73 um, P/V 108 um
t0 read from speeds at 10 and 20 nm: 11.84 nm
mean curvature energy at 10 nm 0.0735 eV
added apparent activation energy at 10 nm 0.0723 eV
test, energy minimum: wall sine 0.8660, expected 0.8660
test, bump cost/(gamma omega kappa): shallow 1.0006, steep 1.1189
test, mean curvature 0.08660 1/nm, 2cos(theta)/t 0.08660 1/nm
test, evolved front 10 nm: V/k 0.3433, integral condition 0.3433, settles within 2.8 nm
test, evolved front 40 nm: V/k 0.8209, integral condition 0.8209, settles within 23.5 nm
test, largest V/(k exp(-t0/t)) in scan 1.3559
test, thick limit: u t^2/(2 pi^2 a^2) 0.9968 at t/a = 4000
test, depth after 400 min at V 0.6 um/min: diffusion 161.87 um, formula 161.88 um
neglected, elastic bound (100 GPa, 4% misfit): 0.75 kT per event
neglected, wall angle 45 deg instead: V at 10 nm 0.4051 um/min
neglected, one monolayer (0.283 nm) thinner at 10 nm: V -3.4 %
neglected, event size/front radius at 10 nm: 0.357 nm / 5.77 nm = 0.062
neglected, oxidant variation across front at 20 nm: about 1.2e-04
neglected, reverse/forward rate at 10 nm for 2 eV drive: 1.3e-14
thermodynamic stopping thickness for that drive: 0.37 nm
```
